# Magnetic-field magnitude from two divacancy resonances without the field direction: a numerical check

```python
# RESULT UNDER TEST
# Spin one, H/h = D (Sz^2 - 2/3) + b n.S, with b = gamma*B, gamma = g*muB/h.
# If f1, f2 are the two resonances from the lowest level, then for any n
#     b^2 = (f1^2 + f2^2 - f1*f2 - D^2) / 3 .
# Lines that share the middle level need +f1*f2 instead.
# D: axial zero-field splitting, E: transverse splitting, theta: angle between
# field and defect axis, phi: azimuth. Frequencies in MHz, fields in mT.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import fsolve

r = 1 / np.sqrt(2)
Sx = r * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
Sy = r * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]], complex)
Sz = np.diag([1, 0, -1]).astype(complex)
MU_B = const.physical_constants["Bohr magneton"][0]


def hamiltonian(D, b, theta, phi=0.0, E=0.0, perp_ratio=1.0):
    """perp_ratio = g_perp / g_parallel."""
    bx = b * perp_ratio * np.sin(theta) * np.cos(phi)
    by = b * perp_ratio * np.sin(theta) * np.sin(phi)
    bz = b * np.cos(theta)
    return (D * (Sz @ Sz - 2 / 3 * np.eye(3)) + E * (Sx @ Sx - Sy @ Sy)
            + bx * Sx + by * Sy + bz * Sz)


def lines_from_lowest(*args, **kwargs):
    e = np.linalg.eigvalsh(hamiltonian(*args, **kwargs))
    return e[1] - e[0], e[2] - e[0]


def b_from_lines(f1, f2, D, sign=-1):
    return np.sqrt((f1**2 + f2**2 + sign * f1 * f2 - D**2) / 3)


def cos2_from_lines(f1, f2, D):
    b = b_from_lines(f1, f2, D)
    product = -(f1 + f2) * (2 * f1 - f2) * (2 * f2 - f1) / 27
    return 1 / 3 + (product + 2 * D**3 / 27) / (D * b**2)


# Symbolic characteristic polynomial from the matrix itself
Ds, bs, th, lam = sp.symbols("D b theta lambda", real=True)
c, s = sp.cos(th), sp.sin(th)
v = bs * s / sp.sqrt(2)
Hs = sp.Matrix([[Ds / 3 + bs * c, v, 0], [v, -2 * Ds / 3, v],
                [0, v, Ds / 3 - bs * c]])
poly = sp.expand((lam * sp.eye(3) - Hs).det())
claimed = (lam**3 - (Ds**2 / 3 + bs**2) * lam
           + 2 * Ds**3 / 27 - Ds * bs**2 * (c**2 - sp.Rational(1, 3)))
assert sp.simplify(poly - claimed) == 0

# Random fields and directions, both signs of D, with and without E
rng = np.random.default_rng(4)
largest_b_error = 0.0
smallest_zero_weight = 1.0
for _ in range(2000):
    D_t = rng.uniform(500, 3000)
    b_t = D_t * rng.uniform(0.05, 3)
    theta_t, phi_t = np.arccos(rng.uniform(-1, 1)), rng.uniform(0, 2 * np.pi)
    for D_signed in (D_t, -D_t):
        f = lines_from_lowest(D_signed, b_t, theta_t, phi_t)
        err = abs(b_from_lines(*f, D_signed) / b_t - 1)
        largest_b_error = max(largest_b_error, err)
        assert abs(cos2_from_lines(*f, D_signed) - np.cos(theta_t)**2) < 1e-8
    E_t = 0.1 * D_t * rng.uniform()
    f = lines_from_lowest(D_t, b_t, theta_t, phi_t, E=E_t)
    assert abs(b_from_lines(*f, D_t)**2 - E_t**2 - b_t**2) < 1e-8 * D_t**2
    e, states = np.linalg.eigh(hamiltonian(D_t, b_t, theta_t, phi_t))
    assert abs(b_from_lines(e[2] - e[1], e[2] - e[0], D_t) / b_t - 1) < 1e-9
    assert abs(b_from_lines(e[1] - e[0], e[2] - e[1], D_t, +1) / b_t - 1) < 1e-9
    if b_t * abs(np.cos(theta_t)) < D_t:
        smallest_zero_weight = min(smallest_zero_weight, abs(states[1, 0])**2)
assert largest_b_error < 1e-9
assert smallest_zero_weight > 0.5

# Worked example
D, g, B_true, theta_deg = 1300.0, 2.00, 12.0, 50.0
gamma = g * MU_B / const.h * 1e-9          # MHz per mT
b_true, theta = gamma * B_true, np.radians(theta_deg)
levels, states = np.linalg.eigh(hamiltonian(D, b_true, theta))
f_exact = lines_from_lowest(D, b_true, theta)
f1, f2 = np.round(f_exact, 1)
b_found = b_from_lines(f1, f2, D)
B_found = b_found / gamma
cos2_found = cos2_from_lines(f1, f2, D)
theta_found = np.degrees(np.arccos(np.sqrt(cos2_found)))
B_axial = (f2 - f1) / (2 * gamma)
assert abs(B_found - B_true) < 0.01        # rounding of the lines to 0.1 MHz

# Sensitivities: formula against numerical re-solution of the full problem
b0 = b_from_lines(*f_exact, D)
slopes = np.array([(2 * f_exact[0] - f_exact[1]) / (6 * b0),
                   (2 * f_exact[1] - f_exact[0]) / (6 * b0), -D / (3 * b0)])


def solve_b(data):
    def mismatch(x):
        return np.array(lines_from_lowest(data[2], x[0], x[1])) - data[:2]
    x, _, ok, message = fsolve(mismatch, [b_true, theta], xtol=1e-12,
                               full_output=True)
    assert np.max(np.abs(mismatch(x))) < 1e-6, message
    return x[0]


data0 = np.array([f_exact[0], f_exact[1], D])
for k in range(3):
    step = np.zeros(3)
    step[k] = 0.5
    numeric = solve_b(data0 + step) - solve_b(data0 - step)
    assert abs(numeric - slopes[k]) < 1e-3 * abs(slopes[k])

# Neglected effects, sized on the example
sigma_f = 0.1
B_sigma = sigma_f * np.hypot(slopes[0], slopes[1]) / gamma
dD_dT, delta_T = -0.1, 10.0
f_warm = lines_from_lowest(D + dD_dT * delta_T, b_true, theta)
B_err_T = b_from_lines(*f_warm, D) / gamma - B_true
E_small, E_large = 1.0, 20.0
B_err_E = [b_from_lines(*lines_from_lowest(D, b_true, theta, 0.7, E=E), D)
           / gamma - B_true for E in (E_small, E_large)]
delta_g = 0.002
f_g = lines_from_lowest(D, b_true, theta, perp_ratio=1 + delta_g / g)
B_err_g = b_from_lines(*f_g, D) / gamma - B_true

A = 10.0                                   # isotropic hyperfine coupling
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
H6 = np.kron(hamiltonian(D, b_true, theta), np.eye(2))
H6 = H6 + A * sum(np.kron(S, p / 2) for S, p in zip((Sx, Sy, Sz), pauli))
pairs = np.linalg.eigvalsh(H6).reshape(3, 2)
centre = pairs.mean(axis=1)
B_err_centre = b_from_lines(centre[1] - centre[0], centre[2] - centre[0],
                            D) / gamma - B_true
low_lines = [u - w for u in pairs[1] for w in pairs[0]]
high_lines = [u - w for u in pairs[2] for w in pairs[0]]
B_err_component = max(abs(b_from_lines(x, y, D) / gamma - B_true)
                      for x, y in itertools.product(low_lines, high_lines))
assert abs(B_err_centre) < 0.1 * B_err_component

# Beyond the crossing field, at small tilt: the mainly |0> level is the middle one
B_high, theta_high = 60.0, 5.0
e, w = np.linalg.eigh(hamiltonian(D, gamma * B_high, np.radians(theta_high)))
zero_weights = np.abs(w[1])**2
assert np.argmax(zero_weights) == 1
h1, h2 = sorted((e[1] - e[0], e[2] - e[1]))
B_plus = b_from_lines(h1, h2, D, +1) / gamma
B_minus = b_from_lines(h1, h2, D) / gamma
cos2_minus = cos2_from_lines(h1, h2, D)
assert abs(B_plus - B_high) < 1e-6 and abs(B_minus - B_high) > 1

print(f"Random test, largest relative error of b: {largest_b_error:.1e}")
print(f"Smallest |0> weight of lowest level, b|cos|<D: {smallest_zero_weight:.3f}")
print(f"Input D: {D:.1f} MHz")
print(f"Input g: {g:.2f}")
print(f"Input field: {B_true:.2f} mT")
print(f"Input angle: {theta_deg:.1f} deg")
print(f"gamma = g muB/h: {gamma:.4f} MHz/mT")
print(f"b = gamma B: {b_true:.2f} MHz")
print(f"Crossing field D/gamma: {D / gamma:.2f} mT")
print("Levels: " + ", ".join(f"{x:.2f}" for x in levels) + " MHz")
print(f"|0> weight of lowest level: {abs(states[1, 0])**2:.4f}")
print(f"Line f1, rounded: {f1:.1f} MHz")
print(f"Line f2, rounded: {f2:.1f} MHz")
print(f"f1^2 + f2^2 - f1 f2: {f1**2 + f2**2 - f1 * f2:.1f} MHz^2")
print(f"D^2: {D**2:.1f} MHz^2")
print(f"b recovered: {b_found:.2f} MHz")
print(f"B recovered: {B_found:.3f} mT")
print(f"B recovered, converted: {10 * B_found:.2f} G")
print(f"cos^2(theta) recovered: {cos2_found:.4f}")
print(f"Angle recovered: {theta_found:.2f} deg")
print(f"Axial estimate (f2-f1)/(2 gamma): {B_axial:.3f} mT")
print(f"db/df1: {slopes[0]:.4f}")
print(f"db/df2: {slopes[1]:.4f}")
print(f"db/dD: {slopes[2]:.4f}")
print(f"Line reading error assumed: {sigma_f:.1f} MHz")
print(f"Resulting B uncertainty: {B_sigma:.4f} mT")
print(f"Rough dD/dT assumed: {dD_dT:.1f} MHz/K")
print(f"Unnoticed warming assumed: {delta_T:.0f} K")
print(f"B error from warming: {B_err_T:+.4f} mT")
print(f"B error from E = {E_small:.0f} MHz: {B_err_E[0]:+.6f} mT")
print(f"B error from E = {E_large:.0f} MHz: {B_err_E[1]:+.4f} mT")
print(f"g_perp - g_par assumed: {delta_g:.3f}")
print(f"B error from g anisotropy: {B_err_g:+.4f} mT")
print(f"Hyperfine coupling assumed: {A:.0f} MHz")
print(f"B error, centres of level doublets used: {B_err_centre:+.4f} mT")
print(f"B error, worst choice of components: {B_err_component:.4f} mT")
print(f"High-field case, field: {B_high:.1f} mT")
print(f"High-field case, angle: {theta_high:.1f} deg")
print(f"High-field |0> weight of middle level: {zero_weights[1]:.4f}")
print(f"High-field lines from middle level: {h1:.1f}, {h2:.1f} MHz")
print(f"High-field B with plus sign: {B_plus:.3f} mT")
print(f"High-field B with minus sign (wrong): {B_minus:.3f} mT")
print(f"cos^2(theta) from the wrong reading: {cos2_minus:.4f}")
print("all good")
```

Output:

```
Random test, largest relative error of b: 4.0e-14
Smallest |0> weight of lowest level, b|cos|<D: 0.540
Input D: 1300.0 MHz
Input g: 2.00
Input field: 12.00 mT
Input angle: 50.0 deg
gamma = g muB/h: 27.9925 MHz/mT
b = gamma B: 335.91 MHz
Crossing field D/gamma: 46.44 mT
Levels: -916.99, 245.15, 671.84 MHz
|0> weight of lowest level: 0.9623
Line f1, rounded: 1162.1 MHz
Line f2, rounded: 1588.8 MHz
f1^2 + f2^2 - f1 f2: 2028417.4 MHz^2
D^2: 1690000.0 MHz^2
b recovered: 335.87 MHz
B recovered: 11.998 mT
B recovered, converted: 119.98 G
cos^2(theta) recovered: 0.4133
Angle recovered: 49.99 deg
Axial estimate (f2-f1)/(2 gamma): 7.622 mT
db/df1: 0.3649
db/df2: 1.0000
db/dD: -1.2900
Line reading error assumed: 0.1 MHz
Resulting B uncertainty: 0.0038 mT
Rough dD/dT assumed: -0.1 MHz/K
Unnoticed warming assumed: 10 K
B error from warming: -0.0462 mT
B error from E = 1 MHz: +0.000053 mT
B error from E = 20 MHz: +0.0213 mT
g_perp - g_par assumed: 0.002
B error from g anisotropy: +0.0070 mT
Hyperfine coupling assumed: 10 MHz
B error, centres of level doublets used: +0.0026 mT
B error, worst choice of components: 0.3349 mT
High-field case, field: 60.0 mT
High-field case, angle: 5.0 deg
High-field |0> weight of middle level: 0.9351
High-field lines from middle level: 423.5, 2953.4 MHz
High-field B with plus sign: 60.000 mT
High-field B with minus sign (wrong): 50.357 mT
cos^2(theta) from the wrong reading: 0.9555
all good
```
